Finding a crystal's space group from inexact cell and atom data

A relaxed crystal structure comes out of a calculation as three cell vectors and a list of atoms. The cell may be skew or contain several primitive cells, the origin is arbitrary, and the coordinates carry noise. Nothing in the file says that a fourfold screw axis runs through the crystal. The question is how a program can find every symmetry, name the space group, and know when its tolerance has made the answer meaningless.

**Conventions**

Lengths are in bohr. The columns a₁, a₂, a₃ of the matrix A are the cell vectors, x_i is the column of fractional coordinates of atom i, and G = AᵀA is the metric. An operation g = (W,w) acts as

x → Wx + w.

If t is a pure translation of the crystal, then g⁻¹ followed by t and g is the pure translation Wt, so g maps the lattice of all pure translations onto itself. When the columns of A are a primitive basis of that lattice, W is therefore an integer matrix with an integer inverse. In a larger cell this can fail: for vectors 2a and a on a square lattice a quarter turn has entries 2 and −1/2. The search for W is therefore made in a primitive cell. It preserves distances, so

WᵀGW = G.

It is a symmetry of the crystal if

Wx_i + w = x_g(i) + t_i,

where g(i) is an atom of the same species, i → g(i) is a permutation, and t_i is an integer vector. Operations that differ by a lattice translation count as one. Doing h first and g second gives

gh = (W_g W_h, W_g w_h + w_g).

**Scheme**

```
translations = search(W = 1); require closure, report their delta
A = reduce(primitive basis from translations)
keep one atom of each translation orbit
Ws = integer W with lattice mismatch ≤ eta
require Ws closed; average the metric over Ws
for W in Ws:
    for j in atoms of the rarest species:
        w0 = x_j − W x_first
        pair each W x_i + w0 with its nearest like atom
        if the pairing is a permutation:
            fit w, compute delta, store up to 2 eps
accept delta ≤ eps; require closure of (W, T mod N); report the gap
match the exact operations with a catalogue
```

Here x_first is one chosen atom of the rarest species. Any symmetry must send it to an atom j of that species, so the loop over j misses none.

**The best translation is an exact fraction**

With noisy atoms, w has to be fitted. For a given W and pairing, define the residuals

r_i = x_g(i) + t_i − Wx_i − w

and minimize Σ|A r_i|² over w. The derivative is −2G Σr_i. Since G is positive definite, it vanishes only for Σr_i = 0. Let c be the mean of the N listed positions and T = Σt_i. The permutation leaves the sum of positions unchanged, so Σr_i = 0 reads

Nc + T − NWc − Nw = 0,

w = (1 − W)c + T/N.

Now measure positions from the centroid, x = c + y. Then

y → Wy + (W − 1)c + w = Wy + T/N.

The noise has moved into c, and the translation about c is a ratio of integers. No decimal has to be guessed to be 1/2 or 1/3.

These fractions also compose exactly. Acting with h and then g on atom i gives the integer shift

t_gh,i = t_g,h(i) + W_g t_h,i.

Summing over i, and using that h permutes the atoms,

T_gh = T_g + W_g T_h (mod N).

The "mod N" is needed because the stored copy of gh may differ by a lattice vector L. This adds L to every t_i and NL to T. The relation holds if the stored gh has the composed pairing. At finite tolerance this can fail. Take two like atoms 6 bohr apart along the 12 bohr axis of a tetragonal cell, displaced sideways by 0.05 and −0.05 bohr. With the mismatch δ defined below, the shift by half the axis has δ = 0.100 bohr, while two fourfold operations with the same W but different pairings have δ = 0.071 bohr each. At ε = 0.08 bohr the accepted matrices W close, but the operations do not. Closure must therefore be tested for W and T (mod N) together.

**Primitive cell and reduction**

For W = 1 the fit gives w = T/N, so the search returns the pure translations in exact form. They are accepted with a tolerance, so they must be tested for closure modulo integer vectors like all other operations. Take four like atoms 6 bohr apart along a 24 bohr cell, displaced sideways by 0.1, 0, −0.1 and 0 bohr. With the mismatch δ defined below, the shifts ¼ and ¾ have δ = 0.100 bohr and the shift ½ has δ = 0.141 bohr. At ε = 0.12 bohr the accepted set is not closed, and the lattice generated by it would contain the rejected shift. Keeping one atom of each orbit also discards the mismatch of the translations: all later values of δ, and the bound on the move by averaging, refer to the atoms kept, so the δ of the translations must be reported separately. When the accepted translations are closed, they and the unit vectors e₁, e₂, e₃ generate the full translation lattice Λ. A basis follows from three choices:

1. b₃ has the least positive third coordinate.
2. b₂ has third coordinate zero and the least positive second coordinate.
3. b₁ has second and third coordinates zero and the least positive first coordinate.

To see that these generate Λ, take any v in Λ. Its third coordinate is a multiple of that of b₃; otherwise subtracting multiples of b₃ would leave a smaller positive remainder, against the choice of b₃. Remove the multiple and repeat the argument with b₂ and b₁. It suffices to inspect the translations reduced to [0,1) and the unit vectors: each least positive coordinate is at most 1, and the remaining coordinates can be shifted by integers.

Reduction sorts the vectors by length and replaces a₂ by a₂ + m a₁, or a₃ by a₃ + m a₁ + n a₂, with m, n in {−1, 0, 1}, whenever the result is shorter. Each step keeps the lattice and shortens a basis vector. Only finitely many lattice vectors lie below a given length, so the process ends.

**A complete list of integer matrices**

Column j of W holds the coordinates n of the image of a_j. This image v = An has length |a_j|. Let b_k now denote the dual vectors, the rows of A⁻¹, so that b_k·a_l is 1 for k = l and 0 otherwise. Then n_k = b_k·v, and the Cauchy–Schwarz inequality gives

|n_k| ≤ |a_j||b_k|.

The integers in this box include every possible column. Keep those of the right length, combine three columns, and test WᵀGW = G. The bound holds in any basis; reduction affects the cost, not the result.

A cheaper recipe tries only the 3⁹ = 19,683 matrices with entries −1, 0, 1. In the reduced cell of the example below it finds all 16 lattice operations. In a skew cell of the same lattice it finds 2. The box search finds 16 in both. No claim is made here that the recipe works for every reduced cell.

**When is the pairing reliable?**

Measure the mismatch of an operation by the rms residual after the fit,

δ(g) = [ (1/N) Σ|A r_i|² ]^(1/2).

The search starts from a translation w0 that fits one atom, say atom 1, perfectly. Relative to w0 the residual of atom i is r_i − r_1. For i ≠ 1, |A r_i|² + |A r_1|² ≤ Nδ², because both terms belong to the full sum. Since |p − q|² ≤ 2|p|² + 2|q|²,

|A(r_i − r_1)| ≤ √(2N) δ.

Let D be the shortest distance between like atoms, periodic images included. If

√(2N) ε < D/2,

the correct partner of every atom is nearer than any other like atom, for all operations with δ ≤ ε. The nearest image is found by rounding coordinate differences to integers. The fractional components of a displacement s are b_k·s, so rounding is safe if √(2N) ε |b_k| < 1/2 as well. To examine mismatches up to 2ε, as the next section requires, put 2ε in place of ε in both conditions.

These conditions are sufficient. The factor √(2N) is reached only when two atoms carry the whole residual in opposite directions; when the residual is spread over many atoms, the conditions are pessimistic for large cells. Beyond them the search may miss operations.

**Why a tolerance can destroy the group**

"Equal within ε" is not transitive. Two acceptable operations may have an unacceptable product. To bound the damage, insert x_h(i) into the residual of gh:

r_gh,i = x_gh(i) + t_gh,i − W_g W_h x_i − W_g w_h − w_g

= [x_gh(i) + t_g,h(i) − W_g x_h(i) − w_g] + W_g[x_h(i) + t_h,i − W_h x_i − w_h]

= r_g,h(i) + W_g r_h,i.

The sum of these residuals over i is zero, so the composed translation is also the fitted one. W_g preserves lengths, and the rms of a sum is at most the sum of the rms values. Hence

δ(gh) ≤ δ(g) + δ(h).

For the inverse, the residuals are −W⁻¹r_i in another order, so δ(g⁻¹) = δ(g).

Now accept all operations with δ ≤ ε, and suppose that none has a mismatch in the interval (ε, 2ε]. A product of two accepted operations has δ ≤ 2ε, hence δ ≤ ε, and is itself accepted. The accepted set is then a group. This gap condition is sufficient but not necessary, so a program should test closure directly and report the gap as a measure of safety.

If closure fails, the missing products should not simply be added. Each product may carry the summed mismatch of its factors, so repeated completion can go far beyond the stated tolerance. The cure is another ε.

**Noise against real distortion**

Let the atoms of a symmetric crystal be displaced by random Cartesian vectors u_i. For a true symmetry with Cartesian rotation R = AWA⁻¹, the Cartesian residual before the fit is u_g(i) − Ru_i. Its rms is at most 2 rms(u), and subtracting the mean cannot increase it:

δ ≤ 2 rms(u).

So ε ≥ 2 rms(u) keeps every true operation, provided that the pairing is reliable and rms(u) is taken over the atoms used in the search. After reduction these are the atoms kept, whose rms displacement can exceed that of the full list.

Suppose a real distortion gives a false operation the mismatch δ_f without noise. By the same triangle inequality, noise lowers it at most to δ_f − 2 rms(u). To keep it above 2ε, and so preserve the gap, it is enough that

2 rms(u) ≤ ε < δ_f/2 − rms(u).

Such an ε exists if δ_f > 6 rms(u). A smaller distortion may still be resolved, but this argument no longer guarantees it.

**Tolerance in the lattice**

A strained cell violates WᵀGW = G slightly. Let σ run over the singular values of R = AWA⁻¹, the factors by which R stretches orthogonal directions, and define

η(W) = max |ln σ|.

For a rotation or reflection η = 0. The largest stretch of a product is at most the product of the largest stretches, and the smallest is at least the product of the smallest. Therefore η(WV) ≤ η(W) + η(V), and the gap argument applies unchanged. In the box search, |a_j| is multiplied by e^η.

Once a closed set S of matrices has been accepted, replace G by

Ḡ = (1/|S|) Σ WᵀGW.

For V in S, VᵀḠV contains the same terms with W replaced by WV. This only reorders the group, so VᵀḠV = Ḡ. The atomic search should use Ḡ, because the inequality for δ needs W to preserve lengths. If the atoms then select a smaller group, average the original G over that group, recompute the mismatches, and test acceptance and closure again, since a mismatch may have crossed ε.

**Restoring exact symmetry**

For an accepted group S of operations, replace each atom j by the average

x̄_j = (1/|S|) Σ_g (W_g x_i + w_g − t_g,i), with g(i) = j.

Each term equals x_j − r_g,i, so the rms move is at most the largest δ in S. To check invariance, apply h and use W_h t_g,i = t_hg,i − t_h,j:

W_h x̄_j + w_h = (1/|S|) Σ_g (W_hg x_i + w_hg − t_hg,i) + t_h,j.

As g runs through the group, so does hg, and the right side is x̄_h(j) + t_h,j. The averaged crystal therefore has the symmetry exactly, apart from floating-point rounding.

**Naming the group**

The determinant and trace of W identify the type of operation: determinant 1 and trace 1 mean a fourfold rotation, for example. If W^k = 1, applying the operation k times gives a pure translation. The part per application is

s = (1/k)(1 + W + … + W^(k−1)) T/N.

A change of origin by p adds (W − 1)p to the translation. The sum then changes by (W^k − 1)p = 0, so s does not depend on the origin. It does depend on the stored copy of the operation: adding a lattice vector L changes s by (1/k)(1 + W + … + W^(k−1))L. For a fourfold rotation about c in a primitive tetragonal cell this is a multiple of c, so s modulo c is the screw component. For the reflection (x,y,z) → (y,x,z) and L = (1,0,0) it is (½,½,0), so a mirror can appear as a glide. Screw and glide components are read from s modulo these changes.

Equal lists of types do not prove equal space groups, so the operations are compared with reference operations (W_ref, w_ref). Introduce new coordinates z by y = P(z + p), where P is an integer matrix of determinant +1. Substitution into y → Wy + T/N gives

z → P⁻¹WP z + (P⁻¹WP − 1)p + P⁻¹T/N.

Agreement requires P⁻¹WP = W_ref for the whole set and

(W_ref − 1)p ≡ w_ref − P⁻¹T/N (mod 1).

Stack these equations as Mp ≡ b. Integer row and column operations bring M to diagonal form, UMV = D, where U and V have integer inverses. At each stage the smallest nonzero entry serves as pivot; remainders are smaller than the pivot, so the process ends. With p = Vq,

Dq ≡ Ub (mod 1).

For a nonzero diagonal entry d_i, q_i = (Ub)_i/d_i is a solution. A zero row requires (Ub)_i to be an integer. If one is not, no origin exists for this P. A component q_i without a diagonal entry is free, as along a polar axis, and is set to zero. Multiplying by a common denominator turns the whole decision into integer arithmetic.

The catalogue used here covers primitive lattices of the classes 4/mmm, with 16 types, and mm2, with 10. Its basis vectors and those of the reduced cell are the shortest lattice vectors along the same axes, so P can only permute them and change signs. The diagonals of the tetragonal base are no alternative, since they span twice the area. Other classes need their own tables and a wider search for P.

**Worked example**

Take a model MX₂ crystal in the rutile arrangement with a = 9 bohr, c = 6 bohr and u = 0.3. It is entered in a doubled cell whose vectors, in the original axes, are (1,0,0), (2,1,0) and (1,3,2), with a shifted origin. The 12 atoms admit two pure translations, zero and (½,½,½). The primitive basis is therefore e₁, e₂ and half the sum of the three vectors:

½[(1,0,0) + (2,1,0) + (1,3,2)] = (2,2,1).

Its lengths are 9, 20.1 and 26.2 bohr. Reduction gives 6, 9 and 9 bohr, with 6 atoms in 486 bohr³. In the reduced cell the dual lengths are 1/6, 1/9 and 1/9 bohr⁻¹. For the longest vector the bounds are 9/6 = 1.5, 1 and 1, so each coordinate is −1, 0 or 1 and the box has 3³ = 27 vectors. In the skew cell it has 3591.

All 16 lattice operations extend to symmetries. The fourfold ones have s = c/2, and the only match is P4₂/mnm. The resulting positions are M at (0,0,0) and (½,½,½), and X at (0.3,0.7,0), (0.7,0.3,0), (0.2,0.2,0.5) and (0.8,0.8,0.5). The X list differs from the (u,u,0) form of the input by a quarter turn about c: (x,y,z) → (−y,x,z) sends (0.3,0.7,0) to (−0.7,0.3,0), equivalent to (0.3,0.3,0). Standard axes and origin need not be unique.

Now shift all M atoms by a vector d of length 0.06 bohr along a. M residuals before the fit are d − Rd, and X residuals are zero. With f the fraction of M atoms, subtracting the mean leaves the variance f(1−f)|Rd − d|², so

δ = √(f(1−f)) |Rd − d|.

Here f = 1/3 and the prefactor is √2/3 = 0.471. There are three cases:

- Rd = d: δ = 0, for 4 operations.
- Rd perpendicular to d: δ = 0.471 × √2 × 0.06 = 0.040 bohr (0.021 Å), for 8 operations.
- Rd = −d: δ = 0.471 × 2 × 0.06 = 0.057 bohr (0.030 Å), for 4 operations.

At ε = 0.01 bohr the answer is Pmn2₁, with 4 operations. At 0.08 bohr it is P4₂/mnm, with 16. Both are valid descriptions at their own resolution. At 0.05 bohr, 12 operations pass and they do not form a group: a fourfold operation is accepted, but its square, which reverses d, is not. At 0.03 bohr the 4 operations form a group although 0.040 lies in (0.03, 0.06], which shows that the gap is not necessary.

Random noise of rms 0.021 bohr on the undistorted crystal shows the opposite failure. At ε = 0.001 bohr only the identity remains. The largest mismatch is 0.037 bohr, below the bound 2 × 0.0213 = 0.043 bohr, and a search at 0.2 bohr recovers all 16 operations. Averaging moves the atoms by 0.019 bohr rms, after which all 16 pass at 10⁻⁹ bohr. Noise of this size would not guarantee resolution of the distortion above, since 6 × 0.0213 = 0.13 bohr exceeds 0.040 bohr. The pairing limit is 5.09/(2√12) = 0.73 bohr, well above 0.2 bohr.

The lattice fails in the same way. Let the base be strained by 1 + E, where E has rows (e, e) and (e, −e) and e = 0.005. To first order AWA⁻¹ becomes R(1 + RᵀER − E), so η is the largest eigenvalue magnitude of RᵀER − E. A symmetric matrix with rows (α, β) and (β, −α) has eigenvalues ±√(α² + β²). Reflections in the axes reverse β and those in the diagonals reverse α, giving η = 2e = 0.010. A quarter turn reverses both, giving 2√2 e = 0.014. A cutoff of 0.012 accepts 12 matrices, including two reflections whose product, a quarter turn, is rejected.

**Cost and safeguards**

If m_j vectors survive the length test for column j, m₁m₂m₃ matrices are tested. The atomic search compares all pairs of atoms for each W and each candidate j. With N_r atoms of the rarest species its time scales as

|S| N_r N²,

where |S| is the number of lattice operations. At fixed composition N_r grows with N, so the growth is cubic. Finding the primitive cell first reduces N for all matrices except W = 1.

An implementation should return three lists of mismatches along with the name: those of the pure translations, of the lattice matrices and of the final operations. The last list alone is not enough, because a translation accepted with a large mismatch leaves no trace in it. If each list is empty in a wide interval around its tolerance, a small change of tolerance leaves the assignment unchanged; a value just above or just below a tolerance warns that the group may change. The numerical check tests the search against Cartesian rotations, direct minimization over translations and a brute-force search for the origin.

Values computed for the example and the checks

```
model cell a, c: 9.0, 6.0 bohr; u = 0.30
input cell in parent axes, columns: [[1, 0, 0], [2, 1, 0], [1, 3, 2]]
input lengths (bohr): [ 9.    20.125 30.887]
atoms in input cell: 12; pure translations: 2
translations, input axes: [[0.0, 0.0, 0.0], [0.5, 0.5, 0.5]]
skew primitive lengths (bohr): [ 9.    20.125 26.153]
reduced lengths (bohr): [6. 9. 9.]
primitive volume: 486.000 bohr^3; atoms: 6
largest search box, skew / reduced: 3591 / 27 vectors
lattice operations, skew / reduced: 16 / 16
found with entries -1,0,1 only: 2 / 16
space-group operations per primitive cell: 16
operation types: {'-1': 1, '-4': 2, '1': 1, '2': 5, '4': 2, 'm': 5}
fourfold screw translation: 0.500 of c
space group: P4_2/mnm (136)
new axes P, columns in reduced axes: [[0, 1, 0], [0, 0, 1], [1, 0, 0]]
origin shift from centroid, new axes: [0.0833, 0.25, 0.25]
  standard position M [0.5, 0.5, 0.5]
  standard position M [0.0, 0.0, 0.0]
  standard position X [0.8, 0.8, 0.5]
  standard position X [0.2, 0.2, 0.5]
  standard position X [0.3, 0.7, 0.0]
  standard position X [0.7, 0.3, 0.0]
field change, true operations: below 1e-10
field change, wrong by c/2: at least 0.384
shift of M along a: 0.060 bohr
  mismatch 0.00000 bohr (0.00000 angstrom): 4 operations
  mismatch 0.04000 bohr (0.02117 angstrom): 8 operations
  mismatch 0.05657 bohr (0.02993 angstrom): 4 operations
  eps 0.01 bohr: 4 ops, group True, gap True, Pmn2_1 (31)
  eps 0.03 bohr: 4 ops, group True, gap False, Pmn2_1 (31)
  eps 0.05 bohr: 12 ops, group False, gap False, none
  eps 0.08 bohr: 16 ops, group True, gap True, P4_2/mnm (136)
noise rms: 0.02126 bohr; largest mismatch: 0.03721 bohr
noisy crystal, operations at eps 0.001 bohr: 1
noisy crystal, operations at eps 0.2 bohr: 16
rms move by symmetrization: 0.01932 bohr
operations after it at eps 1e-9 bohr: 16
shortest same-species distance: 5.0912 bohr
pairing limit on eps: 0.7348 bohr
strain parameter e: 0.0050
lattice mismatch levels: 0 (4), 0.01000 to 0.01000 (8), 0.01414 to 0.01414 (4)
accepted at eta 0.012: 12, group False
```
